# Falicov–Kimball spectral gap on the infinite-coordination Bethe lattice: a numerical check

```python
# Falicov-Kimball model, Bethe lattice, coordination Z -> infinity, half filling.
# Result under test: with equally probable localized states the homogeneous
# spectrum acquires a gap when U exceeds W/2 (W = 4t, bare bandwidth).
# Symbols: t scaled hopping (bond hopping t/sqrt(Z)), a = U/2, site energies +-a,
# G local Green function, y = z - t^2 G, A = Im y/(pi t^2); energies in eV.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln, expit

rng = np.random.default_rng(7)
W = 2.0
t = W / 4
D = W / 2
U_ins = 1.8
kB = const.k / const.e


def y_roots(z, a, hop):
    return np.roots([1, -z, hop**2 - a**2, a**2 * z])


def spectral(w, a, hop):
    return max(y_roots(w, a, hop).imag) / (np.pi * hop**2)


def edges(U, hop):
    """Inner and outer edge of the positive-energy band (inner = 0: no gap)."""
    a = U / 2
    if a == 0:
        return 0.0, 2 * hop
    s = 8 * a**4 + 20 * a**2 * hop**2 - hop**4
    r = hop * (hop**2 + 8 * a**2)**1.5
    return (np.sqrt(max((s - r) / (8 * a**2), 0.0)),
            np.sqrt((s + r) / (8 * a**2)))


def band(U, hop, n=1200):
    """Energies, integration weights, A and right cell ends for w > 0."""
    lo, hi = edges(U, hop)
    mid, half = (hi + lo) / 2, (hi - lo) / 2
    th = (np.arange(n) + 0.5) * np.pi / n
    w = mid - half * np.cos(th)
    wt = half * np.sin(th) * np.pi / n
    A = np.array([spectral(x, U / 2, hop) for x in w])
    return w, wt, A, mid - half * np.cos((np.arange(n) + 1) * np.pi / n)


# --- branch elimination on a finite tree against direct matrix inversion
Zt, depth = 4, 5
parent, layer = [-1], [0]
for level in range(depth):
    new = []
    for node in layer:
        for _ in range(Zt if node == 0 else Zt - 1):
            parent.append(node)
            new.append(len(parent) - 1)
    layer = new
n_tree = len(parent)
site = rng.choice([-1, 1], n_tree) * U_ins / 2
z0, bond = 0.3 + 0.05j, t / np.sqrt(Zt)
H = np.diag(site).astype(complex)
for i in range(1, n_tree):
    H[i, parent[i]] = H[parent[i], i] = bond
unit = np.zeros(n_tree)
unit[0] = 1
G_direct = np.linalg.solve(z0 * np.eye(n_tree) - H, unit)[0]
branch = np.zeros(n_tree, complex)
for i in range(n_tree - 1, -1, -1):
    g = 1 / (z0 - site[i] - bond**2 * branch[i])
    if i > 0:
        branch[parent[i]] += g
assert abs(g - G_direct) < 1e-10

# --- exactly one root in the upper half plane
for _ in range(300):
    z = rng.uniform(-3, 3) + 1j * rng.uniform(0.01, 2)
    assert sum(y_roots(z, rng.uniform(0.05, 2), t).imag > 0) == 1

# --- discriminant, symbolically
ys, ws, as_, ts = sp.symbols('y w a t', positive=True)
disc = sp.discriminant(ys**3 - ws*ys**2 + (ts**2 - as_**2)*ys + as_**2*ws, ys)
claim = (4*as_**2*ws**4 + (ts**4 - 20*as_**2*ts**2 - 8*as_**4)*ws**2
         - 4*(ts**2 - as_**2)**3)
assert sp.expand(disc - claim) == 0


# --- edges found by bisection on the roots themselves
def bisect_edge(outside, inside, a):
    for _ in range(50):
        m = (outside + inside) / 2
        if spectral(m, a, t) > 1e-6:
            inside = m
        else:
            outside = m
    return (outside + inside) / 2


lo, hi = edges(U_ins, t)
assert abs(bisect_edge(0.0, 0.8, U_ins / 2) - lo) < 1e-6
assert abs(bisect_edge(3.0, 0.8, U_ins / 2) - hi) < 1e-6
gap = 2 * lo


# --- diagonalization of random graphs (signs of hopping are a gauge on a tree)
def graph_levels(U, Z, N=1600):
    M = np.zeros((N, N))
    for _ in range(Z):
        p = rng.permutation(N)
        i, j = p[:N // 2], p[N // 2:]
        h = rng.choice([-1, 1], N // 2) * t / np.sqrt(Z)
        M[i, j] += h
        M[j, i] += h
    M[np.diag_indices(N)] = rng.permutation(np.repeat([-U / 2, U / 2], N // 2))
    return np.linalg.eigvalsh(M)


deviation, levels = {}, {}
for U in (0.0, 0.6, 1.0, U_ins):
    w, wt, A, ends = band(U, t)
    assert abs(2 * np.sum(A * wt) - 1) < 1e-4
    assert abs(2 * np.sum(A * wt * w**2) - t**2 - U**2 / 4) < 1e-4
    levels[U] = np.sort(abs(graph_levels(U, 100)))
    counted = np.searchsorted(levels[U], ends) / len(levels[U])
    deviation[U] = np.max(abs(counted - 2 * np.cumsum(A * wt)))
    assert deviation[U] < 0.02
assert abs(levels[0.0][-1] - D) < 0.05 * D
A0 = np.sqrt(t**2 - 0.3**2) / (np.pi * t**2)
A0_graph = np.mean(levels[0.6] < 0.1) / 0.2
assert abs(spectral(0.0, 0.3, t) - A0) < 1e-8
assert abs(A0_graph / A0 - 1) < 0.08
ingap100 = np.mean(levels[U_ins] < lo)
ingap6 = np.mean(abs(graph_levels(U_ins, 6)) < lo)
assert ingap100 < 0.02 and ingap100 < 0.5 * ingap6
D6 = D * np.sqrt(5 / 6)
min6 = np.min(abs(graph_levels(2.2, 6)))
assert min6 > 1.1 - D6 - 0.03  # margin: finite-size spread of the band edge

# --- threshold laws
eps = 1e-3
gap_near = 2 * edges(2 * t * (1 + eps), t)[0]
gap_law = 2 * t * np.sqrt(32 / 27) * eps**1.5
assert abs(gap_near / gap_law - 1) < 0.01
assert edges(2 * t * (1 - eps), t)[0] == 0
w_small = 1e-6 * t
A_law = np.sqrt(3) / (2 * np.pi) * w_small**(1 / 3) / t**(4 / 3)
assert abs(spectral(w_small, t, t) / A_law - 1) < 1e-3


# --- star cluster: exact statistical weights of the localized states.
# Only symmetric leaf combinations couple; all other levels lie at +-a and
# give the same factor cosh(a/2T) for every configuration.
def star_log_weight(f0, m, Z, T, a):
    h1, h0 = t * np.sqrt(m / Z), t * np.sqrt((Z - m) / Z)
    M = np.array([[a if f0 else -a, h1, h0], [h1, a, 0], [h0, 0, -a]])
    return np.sum(np.log(2 * np.cosh(np.linalg.eigvalsh(M) / (2 * T))))


T_star, a_ins = 0.1, U_ins / 2
iw = 1j * np.pi * T_star * (2 * np.arange(20000) + 1)
lam = t**2 * (0.3 / (iw - a_ins) + 0.7 / (iw + a_ins))
odds_sum = 2 * np.sum(np.log(abs((iw - lam - a_ins) / (iw - lam + a_ins))))
odds_exact = (star_log_weight(1, 3, 10, T_star, a_ins)
              - star_log_weight(0, 3, 10, T_star, a_ins))
assert abs(odds_sum - odds_exact) < 1e-5
scaled_corr = []
for Z in (20, 80, 320):
    logw, prod = [], []
    for m in range(Z + 1):
        binom = gammaln(Z + 1) - gammaln(m + 1) - gammaln(Z - m + 1)
        for f0 in (0, 1):
            logw.append(binom + star_log_weight(f0, m, Z, T_star, a_ins))
            prod.append((2 * f0 - 1) * (2 * m - Z) / Z)
    p = np.exp(np.array(logw) - max(logw))
    scaled_corr.append(Z * np.sum(p * np.array(prod)) / np.sum(p))
assert abs(scaled_corr[0] / scaled_corr[2] - 1) < 0.1
assert abs(scaled_corr[1] / scaled_corr[2] - 1) < 0.05


# --- checkerboard ordering temperature (as an energy kT)
def matsubara_b(T, a, n):
    wn = np.pi * T * (2 * np.arange(n) + 1)
    B = wn + t
    for _ in range(150):
        B = wn + t**2 * B / (B**2 + a**2)
    return 1j * wn, 1j * B


def order_condition(T, a, n):
    b2 = (matsubara_b(T, a, n)[1]**2).real
    return 2 * np.sum(t**2*a**2 / ((b2 - a**2)**2 + t**2*(b2 + a**2))) - 1


def ordering_T(U, n):
    guess = t**2 / (2 * U)
    return brentq(order_condition, 0.2 * guess, 1.5 * guess, args=(U / 2, n))


def staggered(T, a, n=400, steps=1500):
    """Nonlinear two-sublattice solution: final excess of f=1 on sublattice A."""
    iwn, b = matsubara_b(T, a, n)
    bA, bB, d = b.copy(), b.copy(), 0.05
    for _ in range(steps):
        GA = (0.5 - d) / (bA + a) + (0.5 + d) / (bA - a)
        GB = (0.5 + d) / (bB + a) + (0.5 - d) / (bB - a)
        bA, bB = iwn - t**2 * GB, iwn - t**2 * GA
        d = expit(2 * np.sum(np.log(abs((bA - a) / (bA + a))))) - 0.5
    return d


T_order = ordering_T(U_ins, 2000)
d_below = staggered(0.95 * T_order, a_ins)
d_above = staggered(1.05 * T_order, a_ins)
assert d_below > 0.05 and abs(d_above) < 1e-3
ratio_largeU = ordering_T(20.0, 20000) / (t**2 / 40.0)
assert abs(ratio_largeU - 1) < 0.03

# --- Landau-Zener law exp(-pi m^2/r) for H = [[r s, m], [m, -r s]]
m_lz, r_lz, s_end = 0.6, 1.0, 40.0


def lz_matrix(s):
    return np.array([[r_lz * s, m_lz], [m_lz, -r_lz * s]])


def lz_rhs(s, c):
    return [-1j * (r_lz * s * c[0] + m_lz * c[1]),
            -1j * (m_lz * c[0] - r_lz * s * c[1])]


start = np.linalg.eigh(lz_matrix(-s_end))[1][:, 0].astype(complex)
sol = solve_ivp(lz_rhs, (-s_end, s_end), start, method='DOP853',
                rtol=1e-8, atol=1e-10)
upper = np.linalg.eigh(lz_matrix(s_end))[1][:, 1]
P_lz = abs(upper @ sol.y[:, -1])**2
assert abs(P_lz - np.exp(-np.pi * m_lz**2 / r_lz)) < 2e-3

# --- device numbers
# The Landau-Zener values hold for a clean two-band crystal with the same gap;
# in the disordered model itself tunnelling is weaker by orders of magnitude.
T_use, spacing, film, volts = 300.0, 0.3, 20.0, 1.0
w, wt, A, _ = band(U_ins, t)
carriers = np.sum(A * wt * expit(-w / (kB * T_use)))
density = carriers / (spacing * 1e-7)**3
drop = volts / film * spacing
exponent = np.pi * gap**2 / (4 * D * drop)
gap_wide = 2 * edges(U_ins, 1.05 * t)[0]

print(f"bare bandwidth W = {W:.2f} eV, half-width D = {D:.2f} eV")
print(f"scaled hopping t = {t:.2f} eV")
print(f"threshold U_c = W/2 = {W/2:.2f} eV")
print(f"largest level of bare graph, Z=100: {levels[0.0][-1]:.3f} eV")
print(f"U=0.6 eV: A(0) formula = {A0:.4f} per eV")
print(f"U=0.6 eV: A(0) graph, Z=100 = {A0_graph:.3f} per eV")
print(f"U=0.6 eV: outer band edge = {edges(0.6, t)[1]:.4f} eV")
print(f"U=1.0 eV: outer band edge = {edges(1.0, t)[1]:.4f} eV")
print(f"U=1.0 eV: A at 0.01 eV = {spectral(0.01, 0.5, t):.4f} per eV")
print(f"example interaction U = {U_ins:.2f} eV")
print(f"U=1.8 eV: inner band edge = {lo:.4f} eV")
print(f"U=1.8 eV: outer band edge = {hi:.4f} eV")
print(f"U=1.8 eV: gap = {gap:.4f} eV = {gap*const.e*1e19:.4f}e-19 J")
print(f"gap with W larger by 5 percent = {gap_wide:.4f} eV")
print(f"W that closes the gap at U=1.8 eV: {2*U_ins:.2f} eV")
for U in deviation:
    print(f"U={U:.1f} eV: max count deviation, Z=100 = {deviation[U]:.4f}")
print(f"gap at U/U_c-1 = 0.001: exact {gap_near:.4e} eV")
print(f"gap at U/U_c-1 = 0.001: power law {gap_law:.4e} eV")
print(f"fraction of levels inside gap, Z=100: {ingap100:.5f}")
print(f"fraction of levels inside gap, Z=6: {ingap6:.5f}")
print(f"U for strict gap at Z=6: {2*D6:.3f} eV")
print(f"U=2.2 eV, Z=6: smallest |level| = {min6:.3f} eV")
print(f"U=2.2 eV, Z=6: lower bound = {1.1-D6:.3f} eV")
print(f"star cluster kT = {T_star:.2f} eV, U = {U_ins:.1f} eV")
for Z, c in zip((20, 80, 320), scaled_corr):
    print(f"Z times neighbour correlation, Z={Z}: {c:.4f}")
print(f"ordering kT at U=1.8 eV = {T_order:.5f} eV")
print(f"ordering temperature at U=1.8 eV = {T_order/kB:.0f} K")
print(f"staggered excess at 0.95 of ordering T: {d_below:.4f}")
print(f"staggered excess at 1.05 of ordering T: {d_above:.1e}")
print(f"ordering kT over t^2/(2U) at U=20 eV: {ratio_largeU:.4f}")
print(f"temperature of use = {T_use:.0f} K, kT = {kB*T_use:.5f} eV")
print(f"thermal electrons per site = {carriers:.3e}")
print(f"thermal electron density = {density:.3e} per cm3")
print(f"site spacing = {spacing:.1f} nm, film = {film:.0f} nm")
print(f"bias = {volts:.1f} V, field = {volts/film*10:.2f} MV/cm")
print(f"potential drop per site = {drop*1000:.1f} meV")
print(f"tunnelling length gap/(eF) = {gap/(volts/film):.2f} nm")
print(f"clean two-band crystal, same gap: Landau-Zener exponent = {exponent:.2f}")
print(f"clean two-band crystal, same gap: Landau-Zener probability = {np.exp(-exponent):.2e}")
print("checks complete")
```

Running it gives:

```
bare bandwidth W = 2.00 eV, half-width D = 1.00 eV
scaled hopping t = 0.50 eV
threshold U_c = W/2 = 1.00 eV
largest level of bare graph, Z=100: 1.000 eV
U=0.6 eV: A(0) formula = 0.5093 per eV
U=0.6 eV: A(0) graph, Z=100 = 0.509 per eV
U=0.6 eV: outer band edge = 1.1365 eV
U=1.0 eV: outer band edge = 1.2990 eV
U=1.0 eV: A at 0.01 eV = 0.1496 per eV
example interaction U = 1.80 eV
U=1.8 eV: inner band edge = 0.2796 eV
U=1.8 eV: outer band edge = 1.6651 eV
U=1.8 eV: gap = 0.5593 eV = 0.8961e-19 J
gap with W larger by 5 percent = 0.5089 eV
W that closes the gap at U=1.8 eV: 3.60 eV
U=0.0 eV: max count deviation, Z=100 = 0.0040
U=0.6 eV: max count deviation, Z=100 = 0.0032
U=1.0 eV: max count deviation, Z=100 = 0.0033
U=1.8 eV: max count deviation, Z=100 = 0.0035
gap at U/U_c-1 = 0.001: exact 3.4406e-05 eV
gap at U/U_c-1 = 0.001: power law 3.4427e-05 eV
fraction of levels inside gap, Z=100: 0.00125
fraction of levels inside gap, Z=6: 0.00625
U for strict gap at Z=6: 1.826 eV
U=2.2 eV, Z=6: smallest |level| = 0.412 eV
U=2.2 eV, Z=6: lower bound = 0.187 eV
star cluster kT = 0.10 eV, U = 1.8 eV
Z times neighbour correlation, Z=20: -0.6340
Z times neighbour correlation, Z=80: -0.6357
Z times neighbour correlation, Z=320: -0.6361
ordering kT at U=1.8 eV = 0.05227 eV
ordering temperature at U=1.8 eV = 607 K
staggered excess at 0.95 of ordering T: 0.2019
staggered excess at 1.05 of ordering T: -4.4e-14
ordering kT over t^2/(2U) at U=20 eV: 0.9975
temperature of use = 300 K, kT = 0.02585 eV
thermal electrons per site = 5.813e-08
thermal electron density = 2.153e+15 per cm3
site spacing = 0.3 nm, film = 20 nm
bias = 1.0 V, field = 0.50 MV/cm
potential drop per site = 15.0 meV
tunnelling length gap/(eF) = 11.19 nm
clean two-band crystal, same gap: Landau-Zener exponent = 16.38
clean two-band crystal, same gap: Landau-Zener probability = 7.71e-08
checks complete
```
